**Length and velocity forms of a two-photon amplitude**

For one electron in a local potential, the dipole amplitudes $T_L$ (coupling $xE$) and $T_V$ (coupling $Ap+A^2/2$) agree when the intermediate sum is complete and $\omega_1+\omega_2=E_f-E_i$. Here $\omega_1,\omega_2$ are the photon energies and $E_i,E_f$ the initial and final levels of the model well $-6\,\mathrm{sech}^2x$, in Hartree atomic units. The program asserts the relation between momentum and position matrix elements, the closure sum, and the agreement of complete sums with solutions of inhomogeneous equations. It also asserts the formula for mismatched energies, the role of the $A^2$ term in elastic scattering, and the gauge map throughout a finite pulse. With the one bound intermediate state alone, photons of 0.5 and 3.5 hartree give $T_L=-0.297$ and $T_V=-0.636$; the complete sums both give $-0.408$. With two photons of 1.9 hartree, 0.2 hartree short of the gap, the complete sums differ: 3.93 against 4.40. For a detuned pulse the second-order amplitudes differ at mid-pulse and agree at the end, where the vector potential vanishes.

## Check in Python

```python
# Result under test: for one electron in a local potential, the two-photon
# amplitudes in length form (T_L) and velocity form (T_V) are equal when the
# intermediate sum is complete AND w1 + w2 = E_final - E_initial.
# Single terms, truncated sums and energy-mismatched sums differ in general.
# Hartree atomic units, electron charge -1, dipole approximation.
# Model: H = p^2/2 - 6 sech(x)^2, bound energies -9/2, -2, -1/2.
# T_L = -w1 w2 <f| x [G(Ei+w1) + G(Ei+w2)] x |i>,   G(E) = 1/(E - H)
# T_V =        <f| p [G(Ei+w1) + G(Ei+w2)] p |i> + <f|i>
# Both are dimensionless and multiply the vector-potential amplitudes A1 A2.
import numpy as np
from scipy.linalg import eigh, solve_banded
from scipy.integrate import cumulative_trapezoid

E_INI, E_MID, E_FIN = -4.5, -2.0, -0.5
GAP = E_FIN - E_INI


def potential(x):
    return -6.0 / np.cosh(x)**2


def initial_state(x):
    """Lowest bound function and its derivative."""
    s, t = 1 / np.cosh(x), np.tanh(x)
    psi = np.sqrt(15 / 16) * s**3
    return psi, -3 * t * psi


def final_state(x):
    """Highest bound function and its derivative."""
    s, t = 1 / np.cosh(x), np.tanh(x)
    norm = np.sqrt(3 / 16)
    return (norm * s * (5 * t**2 - 1),
            norm * (-s * t * (5 * t**2 - 1) + 10 * s**3 * t))


# ---- intermediate states by diagonalization on a sinc grid in a box ----
h = 0.125
half = 200
idx = np.arange(-half, half + 1)
x = h * idx
dist = idx[:, None] - idx[None, :]
safe = np.where(dist == 0, 1, dist)
kinetic = np.where(dist == 0, np.pi**2 / (6 * h**2),
                   (1.0 - 2.0 * (np.abs(dist) % 2)) / (h * safe)**2)
levels, vectors = eigh(kinetic + np.diag(potential(x)))
assert np.allclose(levels[:3], [E_INI, E_MID, E_FIN], atol=1e-8)
odd = np.sum(vectors * vectors[::-1], axis=0) < 0
energy = levels[odd]
states = vectors[:, odd] / np.sqrt(h)

psi_i, dpsi_i = initial_state(x)
psi_f, dpsi_f = final_state(x)
assert abs(h * psi_i @ psi_i - 1) < 1e-10
assert abs(h * psi_f @ psi_f - 1) < 1e-10
assert abs(h * psi_f @ psi_i) < 1e-10
x_ni = h * states.T @ (x * psi_i)
x_nf = h * states.T @ (x * psi_f)
d_ni = h * states.T @ dpsi_i      # <n|d/dx|i>, so p_ni = -i d_ni
d_nf = h * states.T @ dpsi_f      # p_fn = +i d_nf
x2_fi = h * psi_f @ (x**2 * psi_i)

# p_ab = i (E_a - E_b) x_ab for every intermediate state
assert np.allclose(d_ni, -(energy - E_INI) * x_ni, atol=1e-7)
assert np.allclose(d_nf, -(energy - E_FIN) * x_nf, atol=1e-7)


def state_sum(w1, w2, keep):
    """T_L and T_V from a selected set of intermediate states."""
    inverse = 1 / (E_INI + w1 - energy) + 1 / (E_INI + w2 - energy)
    length = -w1 * w2 * np.sum((x_nf * x_ni * inverse)[keep])
    velocity = np.sum((d_nf * d_ni * inverse)[keep])
    return length, velocity


# ---- second road: inhomogeneous equations, no sum over states ----
def green_on_grid(w1, w2, final, step):
    n = int(round(20 / step))
    y = step * np.arange(-n, n + 1)
    gi, dgi = initial_state(y)
    gf, dgf = final(y)
    source = np.column_stack([y * gi, dgi])
    out = []
    for w in (w1, w2):
        bands = np.full((3, y.size), 0.5 / step**2)
        bands[1] = E_INI + w - 1 / step**2 - potential(y)
        response = solve_banded((1, 1), bands, source)
        out += [step * (y * gf) @ response[:, 0],
                step * dgf @ response[:, 1]]
    return np.array(out)


def green_elements(w1, w2, final):
    """S(w1), P(w1), S(w2), P(w2), step error removed to second order."""
    coarse = green_on_grid(w1, w2, final, 0.01)
    fine = green_on_grid(w1, w2, final, 0.005)
    return (4 * fine - coarse) / 3


print("Levels (hartree): %.4f %.4f %.4f" % tuple(levels[:3]))
print("Gap E_f - E_i = %.4f hartree" % (levels[2] - levels[0]))
print("Box half-width %.1f bohr, grid step %.3f bohr" % (x[-1], h))
xx = x_nf[0] * x_ni[0]
dd = d_nf[0] * d_ni[0]
assert abs(xx - (9 * np.pi / 64) * (7 * np.sqrt(5) * np.pi / 64)) < 1e-9
print("Bound intermediate: x_fn x_ni = %.5f bohr^2" % xx)
print("Bound intermediate: p_fn p_ni = %.5f a.u." % dd)

# ---- truncated and complete sums with matched total energy ----
splits = [(2.0, 2.0), (0.5, 3.5)]
for w1, w2 in splits:
    tl, tv = state_sum(w1, w2, energy < 0)
    ratio = (E_FIN - E_MID) * (E_MID - E_INI) / (w1 * w2)
    assert abs(tv / tl - ratio) < 1e-7
    print("Photons %.1f+%.1f hartree: bound term T_V/T_L = %.4f"
          % (w1, w2, tv / tl))

closure = x_nf * x_ni * (E_INI + E_FIN - 2 * energy)
print("Sums up to cutoff, matched energy (dimensionless):")
print("cutoff/hartree, states, T_L,T_V (2+2), T_L,T_V (.5+3.5), T_V-T_L")
for cutoff in (0.0, 1.0, 5.0, 20.0, np.inf):
    keep = energy < cutoff
    (la, va), (lb, vb) = [state_sum(*pair, keep) for pair in splits]
    gap_a, gap_b = va - la, vb - lb
    assert abs(gap_a - gap_b) < 1e-7
    assert abs(gap_a - closure[keep].sum()) < 1e-7
    print("%5.1f %4d  %9.5f %9.5f  %9.5f %9.5f  %9.5f"
          % (cutoff, keep.sum(), la, va, lb, vb, gap_a + 0.0))
assert abs(closure[energy < 0].sum()) > 0.1
assert abs(closure.sum()) < 1e-7

everything = np.ones(energy.size, dtype=bool)
print("Complete sums from inhomogeneous equations (dimensionless):")
for w1, w2 in splits:
    s1, p1, s2, p2 = green_elements(w1, w2, final_state)
    tl, tv = -w1 * w2 * (s1 + s2), p1 + p2
    assert abs(tl - tv) < 1e-5
    assert np.allclose(state_sum(w1, w2, everything), [tl, tv], atol=1e-5)
    bl, bv = state_sum(w1, w2, energy < 0)
    print("%.1f+%.1f hartree: T_L = %.5f, T_V = %.5f" % (w1, w2, tl, tv))
    print("  bound-only rate / complete rate: length %.4f, velocity %.4f"
          % ((bl / tl)**2, (bv / tv)**2))

# ---- complete sums with mismatched total energy ----
print("<f|x^2|i> = %.5f bohr^2" % x2_fi)
print("Complete sums, mismatched energy (photons, mismatch in hartree):")
for w1, w2 in [(1.9, 1.9), (2.1, 2.1), (0.5, 3.4)]:
    mismatch = w1 + w2 - GAP
    s1, p1, s2, p2 = green_elements(w1, w2, final_state)
    tl, tv = -w1 * w2 * (s1 + s2), p1 + p2
    predicted = mismatch * (w1 * s1 + w2 * s2 - x2_fi)
    assert abs(tv - tl - predicted) < 1e-5
    assert abs(tv - tl) > 1e-3
    print("%.1f+%.1f, %5.2f: T_L = %.5f, T_V = %.5f, T_V-T_L = %.5f"
          % (w1, w2, mismatch, tl, tv, tv - tl))

# ---- elastic scattering: one photon absorbed, one emitted, f = i ----
w = 1.0
s1, p1, s2, p2 = green_elements(w, -w, initial_state)
elastic_l, elastic_v = w**2 * (s1 + s2), p1 + p2
assert abs(elastic_v + 1 - elastic_l) < 1e-5
print("Elastic, photon %.1f hartree: T_L = %.5f" % (w, elastic_l))
print("  velocity sum without A^2 term %.5f, with it %.5f"
      % (elastic_v, elastic_v + 1))

# ---- finite pulse with a detuned carrier, second-order amplitudes ----
duration, carrier, peak = 40.0, 1.9, 0.02
time = np.linspace(0, duration, 20001)
envelope = np.sin(np.pi * time / duration)**2
slope = np.pi / duration * np.sin(2 * np.pi * time / duration)
A = peak * envelope * np.cos(carrier * time)
field = -peak * (slope * np.cos(carrier * time)
                 - carrier * envelope * np.sin(carrier * time))
c_len = np.zeros(time.size, dtype=complex)
c_vel = np.zeros(time.size, dtype=complex)
first_order = np.zeros(time.size, dtype=complex)


def running(values):
    return cumulative_trapezoid(values, time, initial=0)


for n in np.flatnonzero(energy < 100):
    rise = np.exp(1j * (energy[n] - E_INI) * time)
    onward = np.exp(1j * (E_FIN - energy[n]) * time)
    inner_A = running(A * rise)
    inner_E = running(field * rise)
    c_vel -= d_nf[n] * d_ni[n] * running(A * onward * inner_A)
    c_len -= x_nf[n] * x_ni[n] * running(field * onward * inner_E)
    first_order -= x_nf[n] * d_ni[n] * onward * inner_A

# psi_length = exp(i A x) psi_velocity, expanded to second order
mapped = (c_vel + 1j * A * first_order
          - A**2 / 2 * x2_fi * np.exp(1j * GAP * time))
scale = np.max(np.abs(c_len))
# tolerance set by the second-order time quadrature
assert np.max(np.abs(mapped - c_len)) < 2e-4 * scale
middle = time.size // 2
assert abs(c_len[-1] - c_vel[-1]) < 2e-4 * scale
assert abs(c_len[-1]) > 1e-2 * scale
assert abs(c_len[middle] - c_vel[middle]) > 1e-2 * abs(c_len[middle])
print("Pulse: duration %.1f a.u., carrier %.2f hartree, peak A %.3f a.u."
      % (duration, carrier, peak))
for name, k in (("middle", middle), ("end", -1)):
    print("%s: A = %.5f a.u., |c_L| = %.4e, |c_V| = %.4e"
          % (name, A[k], abs(c_len[k]), abs(c_vel[k])))
    print("  |c_L - c_V| = %.1e" % abs(c_len[k] - c_vel[k]))
print("Largest error of the gauge map over the pulse: %.1e"
      % np.max(np.abs(mapped - c_len)))
print("all good")
```

Output:

```
Levels (hartree): -4.5000 -2.0000 -0.5000
Gap E_f - E_i = 4.0000 hartree
Box half-width 25.0 bohr, grid step 0.125 bohr
Bound intermediate: x_fn x_ni = 0.33944 bohr^2
Bound intermediate: p_fn p_ni = -1.27291 a.u.
Photons 2.0+2.0 hartree: bound term T_V/T_L = 0.9375
Photons 0.5+3.5 hartree: bound term T_V/T_L = 2.1429
Sums up to cutoff, matched energy (dimensionless):
cutoff/hartree, states, T_L,T_V (2+2), T_L,T_V (.5+3.5), T_V-T_L
  0.0    1    5.43107   5.09163   -0.29701  -0.63645   -0.33944
  1.0   12    5.26606   5.22589   -0.40334  -0.44351   -0.04017
  5.0   25    5.25750   5.25604   -0.40767  -0.40914   -0.00147
 20.0   50    5.25743   5.25743   -0.40771  -0.40771   -0.00000
  inf  200    5.25743   5.25743   -0.40771  -0.40771    0.00000
Complete sums from inhomogeneous equations (dimensionless):
2.0+2.0 hartree: T_L = 5.25743, T_V = 5.25743
  bound-only rate / complete rate: length 1.0671, velocity 0.9379
0.5+3.5 hartree: T_L = -0.40771, T_V = -0.40771
  bound-only rate / complete rate: length 0.5307, velocity 2.4369
<f|x^2|i> = 0.27951 bohr^2
Complete sums, mismatched energy (photons, mismatch in hartree):
1.9+1.9, -0.20: T_L = 3.93347, T_V = 4.40342, T_V-T_L = 0.46995
2.1+2.1,  0.20: T_L = 7.28592, T_V = 6.53613, T_V-T_L = -0.74980
0.5+3.4, -0.10: T_L = -0.45353, T_V = -0.56144, T_V-T_L = -0.10791
Elastic, photon 1.0 hartree: T_L = -0.18681
  velocity sum without A^2 term -1.18681, with it -0.18681
Pulse: duration 40.0 a.u., carrier 1.90 hartree, peak A 0.020 a.u.
middle: A = 0.01910 a.u., |c_L| = 1.2931e-03, |c_V| = 1.5087e-03
  |c_L - c_V| = 2.4e-04
end: A = 0.00000 a.u., |c_L| = 2.0547e-03, |c_V| = 2.0547e-03
  |c_L - c_V| = 3.9e-10
Largest error of the gauge map over the pulse: 1.1e-09
all good
```
